**Carrier density of a compensated extrinsic photoconductor**

**Statement**

A p-type crystal contains acceptors of density NA and compensating donors of density ND, with 0 < ND < NA. Light of constant photon flux Φ (photons per area and time) frees holes from neutral acceptors. Let

- p be the density of free holes,
- σ the photoionisation cross-section of a neutral acceptor,
- e the thermal emission rate of a hole from a neutral acceptor,
- c the capture coefficient of a negative acceptor for a free hole (volume per time),
- M = NA − ND the density of uncompensated acceptors,
- K = (σΦ + e)/c, which has the dimension of a density.

Under the premises below, the steady state obeys

(1) p(p + ND)/(NA − ND − p) = (σΦ + e)/c = K,

and its one positive solution is

(2) p = 2KM / [ND + K + √((ND + K)² + 4KM)].

If e ≪ σΦ, two limiting laws follow:

(3) p ≈ σΦ(NA − ND)/(c ND), for p ≪ ND and p ≪ M;

(4) p ≈ √(σΦ(NA − ND)/c), for ND ≪ p ≪ M.

The density is thus linear in the flux in the first range and grows as Φ^(1/2) in the second.

**Premises**

1. Each acceptor is either neutral (it binds one hole) or singly negative. Excited bound states are left out.
2. Every donor has lost its electron and stays singly positive. There are no free electrons and no other charged centres.
3. Flux, temperature and densities are uniform. The crystal is neutral at all times, and the contacts replace holes that are swept out.
4. Holes are freed by photoionisation and thermal emission, and removed by capture at negative acceptors. Impact ionisation, light-stimulated capture and band-to-band generation are left out.
5. The free holes have the lattice temperature T, and c and e have the same values with light as without it.

**Proof of the steady-state equation**

The positive charges are the free holes and the donors; the negative charges are the ionised acceptors, of density N⁻. Neutrality requires

N⁻ = p + ND.

The remaining acceptors are neutral, with density

N⁰ = NA − N⁻ = M − p.

Each neutral acceptor releases its hole at the rate σΦ + e. Capture removes holes at the rate c p N⁻ per volume. Hence

(5) dp/dt = (σΦ + e)(M − p) − c p(p + ND).

Setting dp/dt = 0 and dividing by c(M − p) gives (1). The division is allowed because at p = M the right side of (5) equals −c M NA, which is not zero.

**Solution, uniqueness and stability**

Multiplied out, (1) reads

p² + (ND + K)p − KM = 0.

The product of the two roots is −KM < 0, so one root is positive and the other negative. The positive root is

p = [−(ND + K) + √((ND + K)² + 4KM)]/2.

Multiplying numerator and denominator by ND + K + √((ND + K)² + 4KM) turns this into (2). Since the left side of (1) must be positive, this root also satisfies p < M.

Call the roots p₊ > 0 and p₋ < 0. Equation (5) then factorises:

dp/dt = −c(p − p₊)(p − p₋).

For 0 ≤ p < p₊ the density rises, and for p₊ < p ≤ M it falls. Every admissible starting value therefore leads to p₊. A small deviation δ = p − p₊ obeys dδ/dt = −c(p₊ − p₋)δ to first order, so it decays with the time constant

(6) τ = 1/[c √((ND + K)² + 4KM)] = 1/[c(2p₊ + ND + K)].

**Proof of the linear law**

Write (1) as p ND(1 + p/ND) = KM(1 − p/M). Then

p = (KM/ND) · (1 − p/M)/(1 + p/ND).

The last fraction tends to 1 when p/M and p/ND both tend to 0. The relative shortfall of p below KM/ND is

(p/M + p/ND)/(1 + p/ND) < p/M + p/ND.

With e ≪ σΦ, K becomes σΦ/c, and (3) follows. Both conditions on p are needed: if ND is close to NA, then M is small and p ≪ ND alone does not ensure p ≪ M.

**Proof of the square-root law**

Write (1) as p²(1 + ND/p) = KM(1 − p/M). Then

p = √(KM) · √[(1 − p/M)/(1 + ND/p)].

The second root tends to 1 when p/M and ND/p both tend to 0. The quantity y under it lies between 0 and 1, so √y > y, and the relative shortfall of p below √(KM) is less than

1 − y = (p/M + ND/p)/(1 + ND/p) < p/M + ND/p.

With e ≪ σΦ this gives (4). The condition ND ≪ p ≪ M can be met only if ND ≪ M, that is, if compensation is weak.

The laws (3) and (4) give equal densities, both equal to ND, at the flux

(7) Φ× = c ND²/(σM).

**Local exponent**

Taking the logarithm of (1) and differentiating with respect to ln p gives

d ln K/d ln p = 1 + p/(p + ND) + p/(M − p).

Since d ln K/d ln Φ = σΦ/(σΦ + e), the local exponent of the flux dependence is

(8) d ln p/d ln Φ = [σΦ/(σΦ + e)] / [1 + p/(p + ND) + p/(M − p)].

For e ≪ σΦ it tends to 1 under the conditions of (3) and to 1/2 under those of (4).

At K = ND, equation (1) gives p/(M − p) = ND/(p + ND). The denominator in (8) is then exactly 2, so the exponent is 1/2 apart from the factor σΦ/(σΦ + e). Since p < M, equation (1) gives M − p = p(p + ND)/K < M NA/K. For K ≫ NA the density therefore approaches M, and the response saturates.

**Thermal emission rate**

In the dark and in equilibrium, detailed balance equates emission and capture: e N⁰ = c p N⁻. Let the acceptor level lie at the energy E above the valence-band edge, let g be the degeneracy of the neutral state relative to the negative one, and let η be the Fermi energy measured from the band edge. For a non-degenerate hole gas,

p = Nv exp(−η/kT), N⁻/N⁰ = (1/g) exp((η − E)/kT),

where k is the Boltzmann constant. For a parabolic band of density-of-states mass m with two spin states, Nv = 2(2πm kT/h²)^(3/2). The product of the two expressions does not contain η, and therefore

(9) e = c (Nv/g) exp(−E/kT).

By premise 5 this rate also holds under illumination.

**Numerical illustration: a model Ge:Ga far-infrared detector**

The detector is held at T = 3 K and has NA = 2 × 10¹⁴ cm⁻³ gallium acceptors and ND = 10¹² cm⁻³ donors. The photon energy is 12.5 meV. The model parameters are assumed: E = 11 meV, g = 4, m = 0.3 electron masses, σ = 10⁻¹⁴ cm² and c = 10⁻⁶ cm³/s. The photon energy exceeds E, so photoionisation is possible.

*Thermal emission.* Equation (9) gives Nv = 4.12 × 10¹⁵ cm⁻³ and e = 3.42 × 10⁻¹⁰ s⁻¹. With Φ = 0, equation (2) gives a dark density of 0.0681 cm⁻³.

*Low flux.* At Φ = 10¹² cm⁻² s⁻¹, the optical rate is σΦ = 0.0100 s⁻¹, more than a million times e. Equation (2) gives

p = 1.99 × 10⁶ cm⁻³,

and the linear law (3) gives 1.99 × 10⁶ cm⁻³. The bound p/M + p/ND on the relative shortfall is 2.0 × 10⁻⁶. The local exponent is 1.00, and the time constant (6) is 1.00 × 10⁻⁶ s.

*High flux.* The two limiting laws cross at Φ× = 5.03 × 10¹⁷ cm⁻² s⁻¹. At Φ = 10²⁰ cm⁻² s⁻¹, which lies above this crossing, equation (2) gives

p = 1.31 × 10¹³ cm⁻³,

while the square-root law (4) gives 1.41 × 10¹³ cm⁻³. The relative shortfall is 0.068, within the bound p/M + ND/p = 0.14. The local exponent is 0.500, and the time constant is 3.54 × 10⁻⁸ s.

In this model the detector therefore responds linearly at the low flux and with the exponent 1/2 at the high flux.